# Unitary and Antiunitary Symmetry of a Homonuclear Diatomic in a Magnetic Field: a numerical check

```python
"""Symmetry of a homonuclear diatomic in a uniform magnetic field B.

Result under test: a point operation g of the nuclear frame is a unitary
symmetry if det(g) g B = B, and an antiunitary one (combined with complex
conjugation K) if det(g) g B = -B.  For a bond along z this gives C_infinity_h
(B parallel), C2h (B perpendicular) or Ci (B oblique) as unitary group, and
all corepresentations are one-dimensional (no forced degeneracy).

Example: H2+ in a Gaussian basis, atomic units, gauge origin at the centre.
Energies and the order of the higher levels are those of this finite basis,
in which the delta levels lie far too high.
H(B) = p^2/2 + V + B.L/2 + [B^2 r^2 - (B.r)^2]/8   (no spin Zeeman term)
D(g): matrix of the operation g in the basis; S: overlap matrix.
Lam = r x (p + A): kinetic angular momentum, with dE/dB = <Lam>/2.
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto

BOND = 2.0
FIELD = 0.2
ANGLES = {"parallel": 0.0, "perpendicular": 90.0, "oblique": 30.0}
N_ORB = 6


class Model:
    """One-electron integrals and the Hamiltonian matrix for any field."""

    def __init__(self, basis):
        half = BOND / 2
        self.mol = gto.M(atom=[["H", (0, 0, -half)], ["H", (0, 0, half)]],
                         unit="Bohr", charge=1, spin=1, basis=basis, verbose=0)
        m = self.mol
        n = m.nao_nr()
        self.S = m.intor("int1e_ovlp")
        self.h0 = m.intor("int1e_kin") + m.intor("int1e_nuc")
        with m.with_common_orig((0.0, 0.0, 0.0)):
            self.L = -1j * m.intor("int1e_cg_irxp", comp=3)
            self.rr = m.intor("int1e_rr", comp=9).reshape(3, 3, n, n)
        self.r2 = self.rr[0, 0] + self.rr[1, 1] + self.rr[2, 2]

    def ham(self, B):
        dia = B @ B * self.r2 - np.einsum("a,b,abij->ij", B, B, self.rr)
        return self.h0 + 0.5 * np.einsum("a,aij->ij", B, self.L) + dia / 8

    def kinetic_angular_momentum(self, B):
        dia = np.array([B[a] * self.r2 - np.einsum("b,bij->ij", B, self.rr[a])
                        for a in range(3)])
        return self.L + 0.5 * dia


def field_vector(degrees):
    t = np.deg2rad(degrees)
    return FIELD * np.array([np.sin(t), 0.0, np.cos(t)])


def rot_z(t):
    c, s = np.cos(t), np.sin(t)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def mean(c, matrix):
    return (c.conj() @ matrix @ c).real


model = Model("aug-cc-pvtz")
S = model.S

# Representation matrices from function values: f(g^-1 r) = sum_j f_j(r) D_j
rng = np.random.default_rng(7)
near = rng.normal(size=(800, 3)) * 0.5
near[:400, 2] += BOND / 2
near[400:, 2] -= BOND / 2
points = np.vstack([near, rng.normal(size=(1000, 3)) * 4.0])
values = model.mol.eval_gto("GTOval_sph", points)
inverse_values = np.linalg.pinv(values)


def representation(g):
    moved = model.mol.eval_gto("GTOval_sph", np.ascontiguousarray(points @ g))
    D = inverse_values @ moved
    assert np.abs(values @ D - moved).max() < 1e-7
    return D


C2X = np.diag([1.0, -1.0, -1.0])
elements = [p * rot_z(k * np.pi / 6) @ q for k in range(12)
            for q in (np.eye(3), C2X) for p in (1, -1)]
reps = [representation(g) for g in elements]
D_inv = representation(-np.eye(3))
D_c2x = representation(C2X)
D_sxz = representation(np.diag([1.0, -1.0, 1.0]))
D_sxy = representation(np.diag([1.0, 1.0, -1.0]))

# Angular momentum generates rotations about the bond (sign and size of L)
t_test = 0.37
generated = expm(-1j * t_test * np.linalg.solve(S, model.L[2]))
assert np.abs(generated - representation(rot_z(t_test))).max() < 1e-6

# Covariance of H for a field of general direction
B_any = np.array([0.11, -0.07, 0.13])
H_any = model.ham(B_any)
covariance_error = 0.0
for g, D in zip(elements, reps):
    H_moved = model.ham(np.linalg.det(g) * (g @ B_any))
    covariance_error = max(covariance_error,
                           np.abs(D.T @ H_moved @ D - H_any).max())
assert covariance_error < 1e-6
assert np.abs(model.ham(-B_any) - H_any.conj()).max() < 1e-10

b_unit = physical_constants["atomic unit of mag. flux density"][0]
print(f"bond length R = {BOND:.1f} bohr")
print(f"field B = {FIELD:.1f} a.u. = {FIELD * b_unit:.4e} T")
print(f"basis functions: {len(S)}; sampled operations: {len(elements)}")
print(f"largest covariance error = {covariance_error:.1e} hartree")

NAMES = {(1, 1, 1): "E", (1, -1, -1): "C2x", (-1, 1, -1): "C2y",
         (-1, -1, 1): "C2z", (-1, -1, -1): "i", (-1, 1, 1): "s_yz",
         (1, -1, 1): "s_xz", (1, 1, -1): "s_xy"}


def names(indices):
    return " ".join(sorted(NAMES[tuple(int(round(x)) for x in
                                       np.diag(elements[k]))]
                           for k in indices))


# y-odd functions times i are invariant under K combined with s_xz
phase = np.where(np.diag(D_sxz) < 0, 1j, 1.0)
assert np.abs(D_sxz - np.diag(np.sign(np.diag(D_sxz)))).max() < 1e-7

solutions = {}
expected_counts = {"parallel": 24, "perpendicular": 4, "oblique": 2}
for case, degrees in ANGLES.items():
    B = field_vector(degrees)
    H = model.ham(B)
    unitary, anti = [], []
    for k, (g, D) in enumerate(zip(elements, reps)):
        moved = D.T @ H @ D
        is_u = np.abs(moved - H).max() < 1e-6
        is_a = np.abs(moved - H.conj()).max() < 1e-6
        axial = np.linalg.det(g) * (g @ B)
        assert is_u == np.allclose(axial, B, atol=1e-10)
        assert is_a == np.allclose(axial, -B, atol=1e-10)
        if is_u:
            unitary.append(k)
        if is_a:
            anti.append(k)
    assert len(unitary) == len(anti) == expected_counts[case]
    print(f"{case} ({degrees:.0f} deg): {len(unitary)} unitary, "
          f"{len(anti)} antiunitary")
    if case != "parallel":
        print(f"  unitary: {names(unitary)}")
        print(f"  K times: {names(anti)}")

    H_phased = phase.conj()[:, None] * H * phase[None, :]
    assert np.abs(H.imag).max() > 1e-2
    assert np.abs(H_phased.imag).max() < 1e-9

    energy, C = eigh(H, S)
    assert np.diff(energy[:N_ORB + 1]).min() > 1e-5
    solutions[case] = (energy, C, unitary)
    for n in range(N_ORB):
        c = C[:, n]
        parity = mean(c, S @ D_inv)
        assert abs(abs(parity) - 1) < 1e-6
        gu = "g" if parity > 0 else "u"
        indicator = np.mean([mean(c, S @ reps[k] @ reps[k]) for k in anti])
        assert abs(indicator - 1) < 1e-6
        if case == "parallel":
            m = mean(c, model.L[2])
            assert abs(m - round(m)) < 1e-6
            assert abs(mean(c, S @ D_sxy) - parity * (-1) ** round(m)) < 1e-6
            label = f"m={round(m):+d} {gu}"
        elif case == "perpendicular":
            chi = mean(c, S @ D_c2x)
            assert abs(abs(chi) - 1) < 1e-6
            label = ("A" if chi > 0 else "B") + gu
        else:
            label = f"A{gu}, <C2x>={mean(c, S @ D_c2x):+.3f}"
        print(f"  {n + 1}: E = {energy[n]:.5f} hartree, {label}")

# Zero-field pairing of +m and -m by K, and the parallel-field splitting
energy, C, unitary = solutions["parallel"]
m_all = np.array([mean(C[:, n], model.L[2]) for n in range(len(energy))])
p_all = np.array([mean(C[:, n], S @ D_inv) for n in range(len(energy))])
pi_plus = np.where((np.abs(m_all - 1) < 1e-5) & (p_all < 0))[0][0]
pi_minus = np.where((np.abs(m_all + 1) < 1e-5) & (p_all < 0))[0][0]
splitting = energy[pi_plus] - energy[pi_minus]
assert abs(splitting - FIELD) < 1e-7
print(f"parallel: E(m=+1,u) - E(m=-1,u) = {splitting:.6f} hartree")
grey = [np.mean([mean(C[:, n], S @ reps[k] @ reps[k]) for k in unitary])
        for n in (0, pi_minus)]
assert abs(grey[0] - 1) < 1e-6 and abs(grey[1]) < 1e-6
print(f"B=0, K added to C_inf_h: test sum m=0: {abs(grey[0]):.3f}, "
      f"m=-1: {abs(grey[1]):.3f}")

# Reduction of zero-field levels to C2h with its axis along x
e0, C0 = eigh(model.h0, S)
lz_squared = model.L[2] @ np.linalg.solve(S, model.L[2])
expected = {(0, "g"): "Ag", (0, "u"): "Bu", (1, "u"): "Au+Bu",
            (1, "g"): "Ag+Bg", (2, "g"): "Ag+Bg", (2, "u"): "Au+Bu"}
D_syz = representation(np.diag([-1.0, 1.0, 1.0]))
found = {}
start = 0
while start < len(e0):
    stop = start + 1
    while stop < len(e0) and e0[stop] - e0[start] < 1e-7:
        stop += 1
    block = C0[:, start:stop]
    dim = stop - start

    def trace(matrix):
        return np.trace(block.T @ matrix @ block).real

    lam = int(round(np.sqrt(abs(trace(lz_squared)) / dim)))
    key = (lam, "g" if trace(S @ D_inv) > 0 else "u")
    if key in expected and key not in found:
        assert dim == (1 if lam == 0 else 2)
        content = []
        for letter, s in (("A", 1), ("B", -1)):
            for gu, p in (("g", 1), ("u", -1)):
                count = (dim + s * trace(S @ D_c2x) + p * trace(S @ D_inv)
                         + s * p * trace(S @ D_syz)) / 4
                assert abs(count - round(count)) < 1e-6
                content += [letter + gu] * int(round(count))
        found[key] = "+".join(content)
        name = ("sigma", "pi", "delta")[lam] + "_" + key[1]
        print(f"B=0 {name}: E = {e0[start]:.5f} hartree -> {found[key]}")
    start = stop
assert found == expected

# Spinors: time reversal squares to -1, but times a pi rotation to +1
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
reversal = -1j * sy
axis = rng.normal(size=3)
axis /= np.linalg.norm(axis)
pi_rotation = expm(-0.5j * np.pi * (axis[0] * sx + axis[1] * sy + axis[2] * sz))
combined = reversal @ pi_rotation.conj()
square_t = reversal @ reversal.conj()
square_a = combined @ combined.conj()
assert np.allclose(square_t, -np.eye(2)) and np.allclose(square_a, np.eye(2))
print(f"spinor: theta^2 = {square_t[0, 0].real:+.0f}, "
      f"(theta C2)^2 = {square_a[0, 0].real:+.0f}")

# Oblique field: the antiunitary element forbids Lam_y, inversion does not
B = field_vector(ANGLES["oblique"])
energy, C, _ = solutions["oblique"]
lam_matrices = model.kinetic_angular_momentum(B)
step = 3e-4
for n in (0, 2):
    vector = np.array([mean(C[:, n], X) for X in lam_matrices])
    slope = []
    for a in range(3):
        dB = step * np.eye(3)[a]
        up = eigh(model.ham(B + dB), S, eigvals_only=True)[n]
        down = eigh(model.ham(B - dB), S, eigvals_only=True)[n]
        slope.append((up - down) / (2 * step))
    assert np.abs(np.array(slope) - vector / 2).max() < 1e-5
    assert abs(vector[1]) < 1e-7 and np.abs(vector[[0, 2]]).min() > 1e-3
    print(f"oblique orbital {n + 1}: Lam_x = {vector[0]:.5f}, "
          f"|Lam_y| = {abs(vector[1]):.5f}, Lam_z = {vector[2]:.5f} hbar")

# Control: k*y*z is unbounded below, so orbital 3 is defined only within the
# finite basis
strength = 0.005
H_control = model.ham(B) + strength * model.rr[1, 2]
assert np.abs(D_inv.T @ H_control @ D_inv - H_control).max() < 1e-6
_, C_control = eigh(H_control, S)
lam_y = mean(C_control[:, 2], lam_matrices[1])
assert abs(mean(C_control[:, 2], S @ D_inv) + 1) < 1e-6
assert abs(lam_y) > 1e-4
print(f"added potential k*y*z, k = {strength:.3f} hartree/bohr^2")
print(f"  orbital 3 then has Lam_y = {lam_y:.5f} hbar")

# Shifts of the three lowest orbitals in the next larger basis; the remaining
# basis error can be much larger than these shifts
large = Model("aug-cc-pvqz")
for case, degrees in ANGLES.items():
    e_large = eigh(large.ham(field_vector(degrees)), large.S,
                   eigvals_only=True)[:3]
    shift = 1000 * (e_large - solutions[case][0][:3])
    print(f"larger basis, {case}: shifts of orbitals 1-3 = "
          + ", ".join(f"{x:.2f}" for x in shift) + " mhartree")

print("checks complete")
```

Printed output:

```
bond length R = 2.0 bohr
field B = 0.2 a.u. = 4.7010e+04 T
basis functions: 46; sampled operations: 48
largest covariance error = 9.6e-15 hartree
parallel (0 deg): 24 unitary, 24 antiunitary
  1: E = -1.09595 hartree, m=+0 g
  2: E = -0.65901 hartree, m=+0 u
  3: E = -0.49053 hartree, m=-1 u
  4: E = -0.30668 hartree, m=+0 g
  5: E = -0.29053 hartree, m=+1 u
  6: E = -0.25483 hartree, m=-1 g
perpendicular (90 deg): 4 unitary, 4 antiunitary
  unitary: C2x E i s_yz
  K times: C2y C2z s_xy s_xz
  1: E = -1.09437 hartree, Ag
  2: E = -0.67960 hartree, Bu
  3: E = -0.40686 hartree, Au
  4: E = -0.36740 hartree, Bu
  5: E = -0.31556 hartree, Ag
  6: E = -0.29481 hartree, Ag
oblique (30 deg): 2 unitary, 2 antiunitary
  unitary: E i
  K times: C2y s_xz
  1: E = -1.09555 hartree, Ag, <C2x>=+1.000
  2: E = -0.66498 hartree, Au, <C2x>=-0.997
  3: E = -0.47485 hartree, Au, <C2x>=+0.061
  4: E = -0.30517 hartree, Au, <C2x>=-0.082
  5: E = -0.30490 hartree, Ag, <C2x>=+0.991
  6: E = -0.27596 hartree, Ag, <C2x>=+0.440
parallel: E(m=+1,u) - E(m=-1,u) = 0.200000 hartree
B=0, K added to C_inf_h: test sum m=0: 1.000, m=-1: 0.000
B=0 sigma_g: E = -1.10230 hartree -> Ag
B=0 sigma_u: E = -0.66721 hartree -> Bu
B=0 pi_u: E = -0.42697 hartree -> Au+Bu
B=0 pi_g: E = -0.20151 hartree -> Ag+Bg
B=0 delta_g: E = 0.04675 hartree -> Ag+Bg
B=0 delta_u: E = 0.34839 hartree -> Au+Bu
spinor: theta^2 = -1, (theta C2)^2 = +1
oblique orbital 1: Lam_x = 0.07850, |Lam_y| = 0.00000, Lam_z = 0.10863 hbar
oblique orbital 3: Lam_x = 0.42604, |Lam_y| = 0.00000, Lam_z = -0.37930 hbar
added potential k*y*z, k = 0.005 hartree/bohr^2
  orbital 3 then has Lam_y = 0.02274 hbar
larger basis, parallel: shifts of orbitals 1-3 = -0.24, -0.31, -0.11 mhartree
larger basis, perpendicular: shifts of orbitals 1-3 = -0.25, -0.49, -0.64 mhartree
larger basis, oblique: shifts of orbitals 1-3 = -0.25, -0.37, -0.11 mhartree
checks complete
```
